Competition Length for Epitaxial Regrowth and Random Nucleation in Amorphous Layers

**One front and one grain**

An amorphous layer lies on a crystal. On annealing, a flat epitaxial front leaves the interface z = 0 at time t = 0 and climbs at constant speed v. At time t₀ a crystal of random orientation nucleates ahead of it, at height a > vt₀, and grows as a sphere, also at speed v. The top of the grain is at a + v(t − t₀) and the front is at vt. Their separation is

a + v(t − t₀) − vt = a − vt₀.

It is positive and constant, so the front never catches the top of the grain, and the material directly above the nucleus is lost to epitaxy.

At a horizontal distance ρ from the nucleus, the boundary lies where both arrive together. The front reaches height z at time z/v, when the grain radius is z − vt₀, so

ρ² + (z − a)² = (z − vt₀)²,

ρ² = (z − vt₀)² − (z − a)² = (a − vt₀)(2z − a − vt₀).

The lost area πρ² grows linearly with height: one small nucleus spoils a widening paraboloid. The question is how far the front can climb before such nuclei become common.

**The estimate**

Let I be the steady number of nuclei formed per unit volume of amorphous material and unit time. The front needs a time L/v to cross a distance L. During that time a grain born ahead of it grows to a size of order L, if its speed is comparable with v. Trouble is therefore expected when about one nucleus forms in a volume L³ during L/v:

I · L³ · (L/v) = 1,

L = (v/I)^(1/4).

The units agree: v/I is (m/s)/(m⁻³s⁻¹) = m⁴. The fourth root makes L forgiving, since a tenfold error in I changes it by a factor of 10^(1/4), about 1.8.

The argument leaves the numerical factor open. It also hides a condition, because the grains have their own growth speed u. Write u = gv. Dimensional analysis then allows L to be multiplied by any function of g, so (v/I)^(1/4) alone gives the scale only when g is of order one.

**Counting the nuclei that matter**

Assume constant temperature, independent nucleation events, a negligible initial grain radius, no incubation time and no preferred nucleation at surfaces. The layer is at first taken to be much deeper than the heights considered.

Choose a point at height z. Let N be the mean number of nuclei whose grains would reach it before the front does, at t = z/v. Independent events follow Poisson statistics, so the probability of no such nucleus is exp(−N).

For this count, nuclei may also be imagined inside existing random grains at the same rate I. They change nothing: the host grain is already there and grows at the same speed, so it reaches every other point no later than the imagined grain would.

**Equal speeds, g = 1.** A nucleus of age s at the time z/v must lie within a distance vs of the point. Its birth time was z/v − s, when the front stood at z − vs. The whole ball of radius vs was then ahead of the front, and all of it counts:

N = I ∫₀^(z/v) (4π/3)(vs)³ ds = (4π/3) I v³ · (z/v)⁴/4 = (π/3) I z⁴/v.

Since I/v = 1/L⁴, the epitaxial fraction at height z is

P(z) = exp[−(π/3)(z/L)⁴].

This needs one more justification, because a grain or the front might be obstructed on its way.

First, suppose a grain's straight path would bring it to the point before the front. The path starts ahead of the front and ends ahead of it. Both heights are linear in time, so it stays ahead throughout and meets no epitaxial crystal. If another random grain stands in the way, that grain arrives no later. The point becomes random.

Conversely, suppose the front had been stopped somewhere on the vertical line below the point. The obstructing grain would then climb at speed v and reach the point no later than the front was due. If no grain arrives early, the line was therefore free and the point is epitaxial.

The paraboloids give the same coefficient by a different sum. Put p = vt₀ and add the lost areas of all nuclei:

N = (πI/v) ∫∫ (a − p)(2z − a − p) da dp.

Let b = a − p and c = a + p, so that da dp = ½ db dc. The condition p ≥ 0 gives b ≤ c, and ρ² ≥ 0 gives c ≤ 2z. Then

N = (πI/2v) ∫₀^(2z) (2z − c) [∫₀^c b db] dc
 = (πI/4v) ∫₀^(2z) (2zc² − c³) dc
 = (πI/4v)(2z)⁴(1/3 − 1/4)
 = (π/3) I z⁴/v.

**Grains faster than the front, g > 1.** The ball now has radius gvs, but its lowest part was already behind the front at the moment of birth and could not nucleate. The front lay a distance vs below the chosen point, so the excluded cap has height h = (g − 1)vs. A cap of a sphere of radius R has volume πh²(3R − h)/3. Here 3R − h = (2g + 1)vs, so

cap = (π/3)(g − 1)²(2g + 1)(vs)³ = (π/3)(2g³ − 3g² + 1)(vs)³.

Subtracting it from the full ball (4π/3)g³(vs)³ leaves (π/3)(2g³ + 3g² − 1)(vs)³. The age integral of (vs)³ is z⁴/(4v), hence

N = C(z/L)⁴, C = (π/12)(2g³ + 3g² − 1).

At g = 1 this returns π/3. Both parts of the obstruction argument still hold, since a grain that blocks the line now climbs faster than the front would have done. The result is exact within the model.

**Grains slower than the front, g < 1.** A grain can now stop the front on a vertical line and yet fail to reach a higher point by the time the front was due there. The front may later pass round the grain and fill this shadow. Two bounds enclose the result.

An early arrival still makes a point random. The full balls of radius gvs count, with N = (π/3)g³(z/L)⁴, and exp(−N) is an upper bound on P.

An unblocked vertical line certainly gives epitaxy. To count blockings, follow the tip of the line, which moves upward at speed v. Consider grains of radius R = us and a surface element whose outward normal makes an angle θ with the vertical. The surface advances along its normal at u, while the tip recedes along it at v cosθ. The rate at which the tip enters grains born in an interval ds is

I ds · R² ∫ (u − v cosθ)₊ dΩ,

where the subscript + means that only positive values count. With μ = cosθ,

∫ (u − v cosθ)₊ dΩ = 2πv ∫₋₁^g (g − μ) dμ = πv(1 + g)².

Each grain is entered at most once: the distance from its centre to the tip is a convex function of time and its radius is linear, so the tip is inside during a single interval. Summing over ages up to t and then over time up to z/v gives

dN/dt = πI v(1 + g)² ∫₀^t (gvs)² ds = (π/3) I v³g²(1 + g)² t³,

N = (π/12) g²(1 + g)² (z/L)⁴.

This N gives the lower bound on P. The ratio of the smaller coefficient to the larger is 4g/(1 + g)², which is one at g = 1 and 8/9 at g = 0.5. For very small g the bounds separate, and they no longer fix the length closely.

**Mean thickness**

The mean epitaxial volume per substrate area in a deep layer is a length:

h = ∫₀^∞ P dz = L ∫₀^∞ exp(−Cx⁴) dx.

With w = Cx⁴, dx = ¼C^(−1/4)w^(−3/4)dw, and therefore

h = ¼Γ(1/4) C^(−1/4)L = Γ(5/4) C^(−1/4)L.

For g = 1 this is 0.896L, so the simple estimate is about 12 % above the mean thickness. The crossover is gradual: at z = L the epitaxial fraction is still 0.35.

For g much larger than one, C approaches (π/6)g³, and h is proportional to L/g^(3/4) = v/(Iu³)^(1/4). The front speed then enters with the first power: the fast grains fill the layer in a time of order 1/(Iu³)^(1/4), whatever the front does, and h is of the order of the distance the front covers in that time.

**A film with a free surface**

In a film of thickness d, nuclei cannot lie above z = d. Take g = 1 and let q = d − z be the depth of the point below the surface. A ball of radius R = vs > q loses a cap of height R − q and volume (π/3)(R − q)²(2R + q). With w = R − q and W = z − q = 2z − d, the reduction in N for z > d/2 is

(I/v)(π/3) ∫₀^W w²(2w + 3q) dw = (πI/3v)(W⁴/2 + qW³) = (πI/6v) W³(W + 2q).

Since W + 2q = d,

N = (π/3)(z/L)⁴ − (π/6)(2z − d)³d/L⁴.

For z ≤ d/2 the second term is absent. At the surface z = d, half the count remains: N = (π/6)(d/L)⁴. Half the surface is epitaxial when this equals ln 2, or d = (6 ln 2/π)^(1/4)L.

A small lost fraction does not mean few defects. Neglecting the volume already occupied by grains, which is justified for d well below L, the number of nuclei per area is

n = ∫₀^(d/v) I(d − vt) dt = Id²/(2v).

**Numbers for amorphized SiC**

Take a fast-growing face of SiC near 1100 K, with v = 0.3 nm/s and a growth activation energy of 3.4 eV. These are assumed values, to be replaced by measured ones for a given wafer. The nucleation rate I = 10¹⁰ cm⁻³s⁻¹ = 10⁻¹¹ nm⁻³s⁻¹ and its activation energy of 5 eV are chosen model parameters, not SiC data. Then

L = (0.3/10⁻¹¹)^(1/4) nm = 416 nm = 0.416 μm.

The front crosses this distance in 416/0.3 ≈ 1390 s. For g = 1 the mean epitaxial thickness in a deep layer is 373 nm. For g = 0.5 it lies between 609 and 627 nm.

In films with g = 1, the epitaxial share of the surface is 97 % at d = 200 nm, 64 % at 400 nm and 10 % at 600 nm. The corresponding volume shares are 99 %, 89 % and 65 %. The surface suffers most because the front arrives there last. Even the 200 nm film contains

n = 10⁻¹¹ × 200²/(2 × 0.3) nm⁻² = 6.7 × 10⁻⁷ nm⁻² = 6.7 × 10⁷ cm⁻²

stray nuclei, about one per square of side 1.2 μm. A device that tolerates no stray grain in its active area needs a condition on n times that area; d < L is not enough.

Now let the front be ten times slower with the grains unchanged, as a model of a slow face. Then v = 0.03 nm/s, g = 10 and L = 234 nm, but C = 602 and the mean thickness in a deep layer is only 43 nm. Raising I tenfold on the fast face gives the same L of 234 nm, yet there, with g = 1, the mean thickness would be 0.896 × 234 ≈ 210 nm. The same L thus goes with thicknesses that differ by a factor of five.

**Temperature and neglected effects**

If both rates follow Arrhenius laws, with activation energies E_v and E_I, then

L ∝ exp[(E_I − E_v)/(4kT)].

The mean thickness follows the same law only if g stays fixed. For E_I > E_v a hotter anneal is faster but shortens L; for E_I < E_v it lengthens L. The direction found below comes from the chosen E_I and is not a rule for SiC. At 1200 K, v rises to 6.0 nm/s and I to 8.1 × 10¹¹ cm⁻³s⁻¹, so L falls to 293 nm. An error of +10 K at 1100 K lowers L by 3.7 %.

An incubation time τ helps epitaxy. Suppose that nucleation is absent until τ and steady afterwards. For g = 1 the allowed ages then end at z/v − τ, so N = (π/3)[(z − vτ)/L]⁴ above z = vτ and zero below. In a deep layer the mean thickness gains vτ, which is 60 nm for an assumed 200 s.

Nucleation on the free surface at a rate J per area adds, at the surface of the film,

J ∫₀^(d/v) π(vs)² ds = πJd³/(3v).

This equals the bulk term πId⁴/(6v) when J = Id/2, or 10⁵ cm⁻²s⁻¹ for the 200 nm film. The surface loss would then rise from about 3 % to about 5 %.

Three further effects are small here. Grains born with a radius of 1 nm reduce the mean thickness by about 1 nm. Heating at 10 K/s allows 0.9 nm of growth before the anneal. For an assumed latent heat of 5 kJ/cm³, released at the front and radiated from two wafer faces of emissivity 0.8, the warming is about 3 mK; random grains in a thick layer add to it.

In real SiC, one common growth speed is a doubtful assumption, because regrowth depends strongly on the crystal face. On a wafer cut close to the basal plane, regrowth is slow and other polytypes can appear. The slow-face case then shows the direction of the change: in a deep layer it moves the mean thickness from 373 to 43 nm in this model. The size is uncertain. The factor of ten is a chosen value, and a crystal with such unequal faces would give flattened grains rather than spheres growing at the fast speed. Grains ten times thinner along one axis have a tenth of the volume, which raises the 43 nm by about 10^(1/4), to roughly 75 nm. Stacking faults and polytypes that form at the front itself, and the shrinkage and stress that arise because amorphous SiC is less dense than the crystal, lie outside the model and can end good epitaxy without any nucleus ahead of the front. Implantation into hot SiC, which limits amorphization, avoids much of this competition.

**Estimate and derivation compared**

The derivation confirms the fourth root and supplies a factor near 0.9 for equal speeds. It also shows where the estimate fails: when grain and front speeds differ greatly, L alone no longer fixes the thickness.

The counts were tested on 60,000 random nucleation histories in three dimensions for each of several cases. For g = 1 and z = 0.9L, the sampled fraction of points free of early arrivals was 0.501, against 0.503 from the formula. For g = 0.3 and z = 2L, the upper and lower bounds were sampled as 0.634 and 0.527, against 0.636 and 0.529. The sampling error is about 0.002.

The obstruction argument was tested separately by simulating growth with real blocking on a two-dimensional grid, averaged over two runs per case. There the epitaxial crystal grows at speed v in every direction, so it can wrap round slower grains. The fractions change from run to run, and only the comparison with bounds from the same nuclei is meaningful. For g = 0.3 the epitaxial fraction was 0.782, between the bounds 0.723 and 0.788 found from the same nuclei. The excess over the lower bound is material reached by passing round grains. For g = 1 and g = 2 the bounds coincided and the simulation agreed with them to about 0.001. The full set of values is in the numerical output.

Computed values

```
INPUTS
temperature 1100 K; front speed 0.30 nm/s
nucleation rate 1.0e+10 cm^-3 s^-1 = 1.0e-11 nm^-3 s^-1
activation energies: growth 3.4 eV, nucleation 5.0 eV
MAIN RESULTS, g = 1
competition length L = 416.2 nm = 0.416 um
time to cross L = 1387 s
mean epitaxial thickness / L = 0.8960
mean epitaxial thickness = 372.9 nm
epitaxial fraction at z = L, deep layer = 0.351
film thickness for half epitaxial surface = 446.4 nm
FILMS, g = 1
d = 200 nm: d/L 0.481, epitaxial surface 0.9725, volume 0.9924
d = 400 nm: d/L 0.961, epitaxial surface 0.6397, volume 0.8926
d = 600 nm: d/L 1.442, epitaxial surface 0.1041, volume 0.6532
200 nm film: regrowth time 667 s
200 nm film: stray nuclei 6.67e+07 cm^-2
200 nm film: typical nucleus spacing 1225 nm
OTHER GRAIN SPEEDS, deep layer
g = 0.5: mean thickness between 608.9 and 627.1 nm
slow face, v = 0.03 nm/s, g = 10: L = 234.0 nm
slow face: C = 601.9, mean thickness 42.8 nm
HOTTER ANNEAL
1200 K: v = 5.96 nm/s, I = 8.11e+11 cm^-3 s^-1
1200 K: L = 292.8 nm
SIZE OF NEGLECTED EFFECTS
incubation 200 s: mean thickness rises by 60 nm
critical radius 1 nm: mean thickness changes -1.00 nm
surface nucleation equal to bulk, 200 nm film: 1.0e+05 cm^-2 s^-1
heating ramp 10 K/s: growth before anneal 0.87 nm
latent heat 5 kJ/cm^3, emissivity 0.8: wafer warms 3.1e-03 K
temperature error +10 K: L changes -3.7 %
nucleation rate ten times larger: L = 234.0 nm
TESTS: sampled / formula fractions (point free, line free)
g = 0.3, z/L = 2.0: 0.634/0.636, 0.527/0.529
g = 0.5, z/L = 1.3: 0.686/0.688, 0.655/0.657
g = 1.0, z/L = 0.9: 0.501/0.503, 0.501/0.503
g = 2.0, z/L = 0.6: 0.402/0.400, 0.402/0.400
2D growth: lower bound, simulated epitaxy, upper bound
g = 0.3: 0.723, 0.782, 0.788
g = 1.0: 0.444, 0.445, 0.444
g = 2.0: 0.418, 0.419, 0.418
```
